**Alloy scattering and envelope penetration with an AlN interlayer**

The program tests the relation $\hbar/\tau=(m/\hbar^2)\Omega x(1-x)V_N^2I_4$ with $I_4=\kappa P^2$. Here $P$ is the electron probability in the alloy, $\kappa$ its decay constant there, $\Omega$ the volume per cation, $x$ the Al fraction and $V_N$ the AlN/GaN offset. Finite-difference diagonalization is compared by assertions with the Airy energy, the closed penetration formula, the force balances and, for layers of 0.5 to 1.5 nm, a WKB estimate. Random alloy configurations and an explicit sum over final states test the scattering rate with its prefactor. Further assertions cover the law for an ordered spacer, the order of the separated causes and the filling of one subband in the assumed straight well. In a self-consistent well the gap is only about 0.10 eV, and about 8.5% of the electrons occupy the second subband at 4 K. In the output, 1 nm of AlN lowers $P$ from 0.093 to $1.7\times10^{-5}$ and the short-range alloy scattering rate by a factor of about $10^7$. With this part of the alloy scattering alone, the total mobility rises by 12% when other scattering gives 2000 cm²/(V s), and by a factor of 2.2 when it gives 20 000 cm²/(V s). A diluted interlayer with an Al fraction of 0.5 lowers the short-range rate by a factor of only 5.5.

The program leaves out the fluctuating polarization dipoles of the same random sites, whose long-range field the interlayer weakens much less. A rough point-dipole estimate without screening limits the mobility behind 1 nm of AlN to about $1.5\times10^5$ cm²/(V s). The whole alloy scattering rate then falls only by a factor of about 4, and the gain at 20 000 cm²/(V s) is about 1.3 instead of 2.2.

## Numerical verification

```python
# Result under test: a thin AlN interlayer suppresses short-range alloy
# scattering of a GaN channel. All alloy rates and mobilities below count only
# the on-site potential, not the random polarization dipoles. The rate is
#   hbar/tau = (m/hbar^2) * Omega * x(1-x) * V_N^2 * I4,
#   I4 = integral of |psi|^4 over the alloy = kappa * P^2,
# and the interlayer strongly reduces the alloy probability P.
# Symbols: z > 0 GaN with slope F; -t < z < 0 interlayer with offset V_N and
# slope G rising towards the alloy; z < -t flat alloy with offset V_A = x V_N.
# Omega: volume per cation; kappa: decay constant of psi in the alloy.
# Energies in eV, lengths in nm, mobilities in cm^2/(V s).
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy

mass_ratio, eps_r, x_al = 0.2, 8.9, 0.25
V_N = 1.8
V_A = x_al * V_N
n_sheet, d_sigma = 0.1, 0.5            # per nm^2
a_lat, c_lat = 0.32, 0.52              # nm, round lattice constants
mass = mass_ratio * sc.m_e
c_kin = sc.hbar**2 / (2 * mass) / sc.e * 1e18       # hbar^2/2m, eV nm^2
coul = sc.e / (sc.epsilon_0 * eps_r) * 1e9          # e^2/eps, eV nm
F = coul * n_sheet / 2
G = coul * d_sigma
site_area = np.sqrt(3) / 2 * a_lat**2
plane_gap = c_lat / 2
Omega = site_area * plane_gap

# Interfaces lie midway between grid points.
h = 0.01
z = (np.arange(-1000, 2500) + 0.5) * h


def solve(t, v_layer, g_layer):
    """Diagonalize the envelope Hamiltonian and integrate its ground state."""
    alloy, gan = z < -t, z > 0
    layer = ~(alloy | gan)
    pot = np.where(gan, F * z, v_layer - g_layer * z)
    pot[alloy] = V_A + g_layer * t
    energy, vec = eigh_tridiagonal(
        2 * c_kin / h**2 + pot, np.full(len(z) - 1, -c_kin / h**2),
        select='i', select_range=(0, 1))
    psi = vec[:, 0] / np.sqrt(h)
    dens = psi**2

    def at(position):
        i = int(np.searchsorted(z, position))
        return (0.5 * (psi[i - 1] + psi[i]))**2

    return dict(E=energy[0], gap=energy[1] - energy[0], dens=dens,
                d0=at(0.0), dt=at(-t), PG=dens[gan].sum() * h,
                PL=dens[layer].sum() * h, PA=dens[alloy].sum() * h,
                I4L=(dens[layer]**2).sum() * h,
                I4=(dens[alloy]**2).sum() * h,
                kA=np.sqrt((V_A + g_layer * t - energy[0]) / c_kin))


def level_width(weighted_i4):
    """hbar/tau in eV; the argument is the sum of x(1-x) times I4."""
    return Omega * V_N**2 * weighted_i4 / (2 * c_kin)


def mobility(width):
    tau = sc.hbar / sc.e / width
    return sc.e * tau / mass * 1e4


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


disorder = x_al * (1 - x_al)
bare = solve(0.0, V_A, 0.0)
thicknesses = [0.25, 0.5, 1.0, 1.5]
with_aln = {t: solve(t, V_N, G) for t in thicknesses}
full = with_aln[1.0]

# Energy and penetration without interlayer: Airy matching and force balance.
ell = (c_kin / F)**(1 / 3)


def matching(E, barrier):
    ai, aip, _, _ = airy(-E / (F * ell))
    return aip / (ell * ai) - np.sqrt((barrier - E) / c_kin)


E_low, E_high = 1.02 * F * ell, 2.338 * F * ell
E_airy = brentq(matching, E_low, E_high, args=(V_A,))
kappa = np.sqrt((V_A - E_airy) / c_kin)
P_formula = F / (F + 2 * kappa * V_A)
assert close(bare['E'], E_airy, 1e-3)
assert close(bare['PA'], P_formula, 2e-3)
assert close(bare['d0'], F * (1 - bare['PA']) / V_A, 2e-3)

# Force balance and I4 = kappa P^2 with an interlayer.
for t, s in with_aln.items():
    left = V_N * s['d0'] - (V_N - V_A) * s['dt']
    assert close(left, F * s['PG'] - G * s['PL'], 3e-3)
for s in [bare] + list(with_aln.values()):
    assert close(s['I4'], s['kA'] * s['PA']**2, 3e-3)


def wkb(t):
    """Closed estimate of the alloy probability behind an AlN interlayer."""
    E = brentq(matching, E_low, E_high, args=(V_N,))
    k0 = np.sqrt((V_N - E) / c_kin)
    kt = np.sqrt((V_N + G * t - E) / c_kin)
    kA = np.sqrt((V_A + G * t - E) / c_kin)
    S = 2 * c_kin / (3 * G) * (kt**3 - k0**3)
    d0 = F / (V_N + (F + G) / (2 * k0))
    ratio = 4 * k0 * kt / (kt + kA)**2 * np.exp(-2 * S)
    return d0 * ratio / (2 * kA), S


# Leading WKB drops slope corrections of several percent in |psi|^2.
for t in (0.5, 1.0, 1.5):
    assert close(wkb(t)[0], with_aln[t]['PA'], 0.15)

# Scattering rate from random alloys and an explicit sum over final states.
rng = np.random.default_rng(7)
samples, planes, side = 3000, 12, 12
phase = np.exp(2j * np.pi * 3 * np.repeat(np.arange(side), side) / side)
area = side**2 * site_area
mean_sq = 0.0
for _ in range(samples):
    depth = (rng.random() + np.arange(planes)) * plane_gap
    weight = np.interp(-depth, z, bare['dens'])
    occupation = rng.random((planes, side**2)) < x_al
    element = V_N * Omega / area * (weight @ ((occupation - x_al) @ phase))
    mean_sq += abs(element)**2 / samples
box, window = 1000.0, 0.02
k_axis = 2 * np.pi / box * np.arange(-170, 171)
kx, ky = np.meshgrid(k_axis, k_axis)
fermi = 2 * np.pi * n_sheet * c_kin
k_abs = np.hypot(kx, ky)
shell = abs(c_kin * k_abs**2 - fermi) < window
angular_sum = (1 - kx[shell] / k_abs[shell]).sum()
width_sampled = (2 * np.pi * mean_sq * area / box**2
                 * angular_sum / (2 * window))
width_bare = level_width(disorder * bare['I4'])
# The sampling error is about two percent.
assert close(width_sampled, width_bare, 0.10)

# Separate causes at a thickness of 1 nm.
spacer = solve(1.0, V_A, 0.0)
offset = solve(1.0, V_N, 0.0)
assert close(spacer['I4'] / bare['I4'], np.exp(-4 * kappa), 5e-3)
assert bare['I4'] > spacer['I4'] > offset['I4'] > full['I4']
for s in [bare] + list(with_aln.values()):
    assert s['gap'] > fermi            # one filled subband in the straight well

# Diluted interlayer: offset and polarization interpolate linearly.
y_al = 0.5
dilute = solve(1.0, y_al * V_N, G * (y_al - x_al) / (1 - x_al))
width_dilute = level_width(y_al * (1 - y_al) * dilute['I4L']
                           + disorder * dilute['I4'])
width_full = level_width(disorder * full['I4'])
assert width_full < width_dilute < width_bare
mu_bare, mu_full = mobility(width_bare), mobility(width_full)

print(f"effective mass: {mass_ratio} m_e; permittivity: {eps_r}")
print(f"alloy Al fraction: {x_al}; V_N: {V_N} eV; V_A: {V_A:.3f} eV")
print(f"lattice constants a, c: {a_lat}, {c_lat} nm")
print(f"volume per cation: {Omega:.5f} nm^3")
print(f"sheet density: {n_sheet*1e14:.2e} cm^-2")
print(f"extra polarization charge: {d_sigma*1e14:.2e} cm^-2")
print(f"hbar^2/2m: {c_kin:.4f} eV nm^2")
print(f"slope F in GaN: {F:.4f} eV/nm; slope G in AlN: {G:.4f} eV/nm")
print(f"Airy length: {ell:.4f} nm")
print(f"Fermi energy above subband: {fermi:.4f} eV")
print("No interlayer:")
print(f" E diagonalized: {bare['E']:.5f} eV; Airy: {E_airy:.5f} eV")
print(f" gap to next level: {bare['gap']:.4f} eV")
print(f" kappa in alloy: {kappa:.4f} 1/nm")
print(f" |psi(0)|^2: {bare['d0']:.5f} 1/nm")
print(f" P diagonalized: {bare['PA']:.5f}; formula: {P_formula:.5f}")
print(f" I4: {bare['I4']:.4e} 1/nm")
print(f" hbar/tau formula: {width_bare*1e3:.4f} meV")
print(f" hbar/tau random alloys: {width_sampled*1e3:.4f} meV")
print(f" scattering time: {sc.hbar/sc.e/width_bare*1e12:.3f} ps")
print(f" alloy-limited mobility: {mu_bare:.4g} cm^2/(V s)")
print("AlN interlayer, by thickness:")
for t, s in with_aln.items():
    mu = mobility(level_width(disorder * s['I4']))
    print(f" t={t} nm: P={s['PA']:.3e}, I4={s['I4']:.3e} 1/nm, "
          f"mobility={mu:.3e} cm^2/(V s)")
print("AlN interlayer of 1 nm in detail:")
print(f" E: {full['E']:.5f} eV; lifted alloy edge: {V_A+G:.4f} eV")
print(f" |psi(0)|^2: {full['d0']:.5f} 1/nm")
print(f" |psi(-t)|^2: {full['dt']:.3e} 1/nm")
print(f" probability in AlN: {full['PL']:.5f}")
print(f" kappa in alloy: {full['kA']:.4f} 1/nm")
print(f" WKB exponent S: {wkb(1.0)[1]:.4f}; WKB P: {wkb(1.0)[0]:.3e}")
print(f" P reduction factor: {bare['PA']/full['PA']:.3e}")
print("Alloy-rate reduction factors at 1 nm:")
print(f" ordered spacer of alloy height: {bare['I4']/spacer['I4']:.3e}")
print(f" AlN offset without field: {bare['I4']/offset['I4']:.3e}")
print(f" AlN offset with field: {bare['I4']/full['I4']:.3e}")
print(f" diluted layer, Al fraction {y_al}: {width_bare/width_dilute:.3f}")
print(f"Diluted-layer mobility: {mobility(width_dilute):.4g} cm^2/(V s)")
print("Total mobility with other scattering, cm^2/(V s):")
for mu_other in (2000.0, 20000.0):
    before = 1 / (1 / mu_other + 1 / mu_bare)
    after = 1 / (1 / mu_other + 1 / mu_full)
    print(f" other {mu_other:.0f}: without AlN {before:.0f}, "
          f"with AlN {after:.0f}, ratio {after/before:.3f}")
print("tests ok")
```

Printed output:

```
effective mass: 0.2 m_e; permittivity: 8.9
alloy Al fraction: 0.25; V_N: 1.8 eV; V_A: 0.450 eV
lattice constants a, c: 0.32, 0.52 nm
volume per cation: 0.02306 nm^3
sheet density: 1.00e+13 cm^-2
extra polarization charge: 5.00e+13 cm^-2
hbar^2/2m: 0.1905 eV nm^2
slope F in GaN: 0.1017 eV/nm; slope G in AlN: 1.0166 eV/nm
Airy length: 1.2329 nm
Fermi energy above subband: 0.1197 eV
No interlayer:
 E diagonalized: 0.22084 eV; Airy: 0.22084 eV
 gap to next level: 0.2032 eV
 kappa in alloy: 1.0968 1/nm
 |psi(0)|^2: 0.20482 1/nm
 P diagonalized: 0.09337; formula: 0.09337
 I4: 9.5606e-03 1/nm
 hbar/tau formula: 0.3515 meV
 hbar/tau random alloys: 0.3512 meV
 scattering time: 1.873 ps
 alloy-limited mobility: 1.647e+04 cm^2/(V s)
AlN interlayer, by thickness:
 t=0.25 nm: P=7.438e-03, I4=8.489e-05 1/nm, mobility=1.855e+06 cm^2/(V s)
 t=0.5 nm: P=9.325e-04, I4=1.665e-06 1/nm, mobility=9.458e+07 cm^2/(V s)
 t=1.0 nm: P=1.696e-05, I4=7.231e-10 1/nm, mobility=2.177e+11 cm^2/(V s)
 t=1.5 nm: P=2.592e-07, I4=2.015e-13 1/nm, mobility=7.815e+14 cm^2/(V s)
AlN interlayer of 1 nm in detail:
 E: 0.26065 eV; lifted alloy edge: 1.4666 eV
 |psi(0)|^2: 0.05142 1/nm
 |psi(-t)|^2: 8.534e-05 1/nm
 probability in AlN: 0.00826
 kappa in alloy: 2.5160 1/nm
 WKB exponent S: 3.2712; WKB P: 1.589e-05
 P reduction factor: 5.507e+03
Alloy-rate reduction factors at 1 nm:
 ordered spacer of alloy height: 8.041e+01
 AlN offset without field: 2.221e+05
 AlN offset with field: 1.322e+07
 diluted layer, Al fraction 0.5: 5.542
Diluted-layer mobility: 9.127e+04 cm^2/(V s)
Total mobility with other scattering, cm^2/(V s):
 other 2000: without AlN 1783, with AlN 2000, ratio 1.121
 other 20000: without AlN 9032, with AlN 20000, ratio 2.214
tests ok
```
